# Strain that makes heavy- and light-hole levels degenerate in a well

## Problem

A semiconductor film of strained thickness $L=10$ nm is grown coherently on a (001) substrate. It forms a quantum well for holes with infinitely high walls. The Luttinger parameters are $\gamma_1=6.9$ and $\gamma_2=2.1$, the shear deformation potential is $b=-2$ eV, the ratio of elastic constants is $C_{12}/C_{11}=0.45$, and the spin-orbit splitting is $\Delta=0.34$ eV. Without strain, the lowest light-hole level lies deeper in the valence band than the lowest heavy-hole level.

(a) Estimate by scaling the in-plane strain that removes this difference.

(b) Find its sign and value for zero in-plane wavevector, including the split-off band.

(c) Compare the two answers, and find how far the result survives finite barriers and in-plane motion.

Hole energies are counted positive downward, into the valence band, so the lowest hole level is the one nearest the gap. The growth axis is $z$, and tensile strain is positive.

## First estimate by scaling

Confinement gives the hole a wavevector of about $\pi/L$. The natural energy is therefore

$$E_1=\frac{\hbar^2}{2m_0}\left(\frac{\pi}{L}\right)^2 = 0.0381\ \text{eV nm}^2\times\frac{\pi^2}{100\ \text{nm}^2}=3.76\ \text{meV}.$$

The parameter $\gamma_2$ measures how the inverse mass differs between the two kinds of hole, so confinement separates them by an energy of order $\gamma_2E_1$. A strain $e$ separates them by an energy of order $|b|e$. Setting the two equal gives

$$e\sim\frac{\gamma_2E_1}{|b|}=\frac{2.1\times3.76\ \text{meV}}{2000\ \text{meV}}\approx0.39\ \text{percent}.$$

Scaling gives the dependence $\gamma_2/(|b|L^2)$. It gives neither the numerical factor nor the sign of the strain.

## Exact solution

### Strain in the film

The substrate fixes $e_{xx}=e_{yy}=e$, while the film is free to relax along $z$. Its elastic energy density is

$$u=\tfrac12C_{11}(2e^2+e_{zz}^2)+C_{12}(e^2+2e\,e_{zz}).$$

At fixed $e$, the minimum satisfies $\partial u/\partial e_{zz}=C_{11}e_{zz}+2C_{12}e=0$. This is also the condition of zero normal stress. Hence

$$e_{zz}=-2\frac{C_{12}}{C_{11}}e,\qquad e-e_{zz}=\left(1+2\frac{C_{12}}{C_{11}}\right)e=1.9\,e .$$

### The valence band without spin

The top of the valence band is built from three orbitals $p_x,p_y,p_z$. We need the $3\times3$ energy matrix $M$ to second order in $k_z$ and first order in strain. Terms odd in $k$, which a lattice without an inversion centre permits, are left out.

Symmetry fixes the form of $M$. Three operations of a zinc-blende crystal leave $k_z^2$, $e_{xx}=e_{yy}$ and $e_{zz}$ unchanged:

- A half turn about $z$ reverses $p_x$ and $p_y$ but not $p_z$, so $p_z$ does not mix with the others.
- A quarter turn about $z$ combined with $z\to-z$ takes $p_x\to p_y$ and $p_y\to-p_x$. It requires $M_{xx}=M_{yy}$ and $M_{xy}=-M_{yx}$.
- The mirror that exchanges $x$ and $y$ requires $M_{xy}=M_{yx}$. With the previous result, $M_{xy}=0$.

The matrix is therefore diagonal with two equal entries. It is a multiple of the unit matrix plus a multiple of the traceless matrix

$$W=\mathrm{diag}(1,1,-2).$$

The Luttinger parameters are defined so that the kinetic part is

$$\frac{\hbar^2k_z^2}{2m_0}\,(\gamma_1-2\gamma_2W).$$

For strain, the part proportional to the unit matrix shifts all levels of the well together. We absorb it by measuring energies from the mean valence edge of the strained well. The part proportional to $W$ must vanish when $e_{zz}=e$, because a cubic crystal under isotropic strain stays cubic. It is therefore proportional to $e_{zz}-e$, and the coefficient defines $b$:

$$Q_sW,\qquad Q_s=b(e_{zz}-e)=|b|\left(1+2\frac{C_{12}}{C_{11}}\right)e .$$

The last step uses $b=-|b|$. Tension makes $Q_s$ positive.

### Adding spin

We take the kinetic and strain terms to be independent of spin. Spin-orbit coupling groups the six states into a quartet with total angular momentum $J=3/2$ at hole energy zero and a doublet with $J=1/2$ at hole energy $\Delta$. Let $p_+=-(p_x+ip_y)/\sqrt2$. The heavy-hole state with $J_z=3/2$ is

$$|H\rangle=|p_+\uparrow\rangle .$$

The lowering operator $J_-=L_-+S_-$ gives $\sqrt2\,|p_z\uparrow\rangle+|p_+\downarrow\rangle$, which has norm $\sqrt3$. The light-hole state, and the split-off state orthogonal to it, are therefore

$$|L\rangle=\sqrt{\tfrac23}\,|p_z\uparrow\rangle+\sqrt{\tfrac13}\,|p_+\downarrow\rangle,\qquad
|S\rangle=\sqrt{\tfrac13}\,|p_z\uparrow\rangle-\sqrt{\tfrac23}\,|p_+\downarrow\rangle .$$

Since $W$ equals $1$ on $p_+$ and $-2$ on $p_z$, its matrix elements are

$$\langle H|W|H\rangle=1,\qquad \langle L|W|L\rangle=\tfrac23(-2)+\tfrac13=-1,$$

$$\langle S|W|S\rangle=\tfrac13(-2)+\tfrac23=0,\qquad \langle L|W|S\rangle=\tfrac{\sqrt2}{3}(-2)-\tfrac{\sqrt2}{3}=-\sqrt2 .$$

Both $W$ and the spin-orbit coupling conserve $J_z$, so $|H\rangle$, with $J_z=3/2$, does not mix with $|L\rangle$ and $|S\rangle$, which have $J_z=1/2$. The states with negative $J_z$ give the same energies by time reversal.

### Levels of the well

In the well, $k_z^2$ becomes $-d^2/dz^2$. It is the only operator in $z$, and every component of the wavefunction must vanish at the same two walls. The functions $\sin(n\pi z/L)$ therefore solve the problem for all components at once, with $k_z^2=(n\pi/L)^2$. For $n=1$ the Hamiltonian is

$$\gamma_1E_1+QW+(\text{spin-orbit term}),\qquad Q=Q_s-2\gamma_2E_1 .$$

The heavy hole has energy

$$E_H=\gamma_1E_1+Q .$$

The light and split-off holes share the matrix

$$\begin{pmatrix}\gamma_1E_1-Q&-\sqrt2Q\\-\sqrt2Q&\gamma_1E_1+\Delta\end{pmatrix}.$$

Write its eigenvalue as $\gamma_1E_1+x$. Then

$$(-Q-x)(\Delta-x)-2Q^2=0 .$$

Degeneracy with the heavy hole requires $x=Q$. Substitution gives

$$-2Q(\Delta-Q)-2Q^2=-2Q\Delta=0 .$$

For $\Delta>0$ the one solution is $Q=0$. There the eigenvalues are $x=0$ and $x=\Delta$, so it is the lower, light-hole root that meets the heavy hole. The condition $Q_s=2\gamma_2E_1$ gives

$$\boxed{e^*=\frac{2\gamma_2E_1}{|b|\,(1+2C_{12}/C_{11})}}$$

$$e^*=\frac{2\times2.1\times3.7603\ \text{meV}}{2000\ \text{meV}\times1.9}=\frac{15.79}{3800}=0.416\ \text{percent}.$$

The result is positive, so the film must be in tension, by about 0.42 percent. The corresponding normal strain is $e_{zz}=-0.9\,e^*=-0.374$ percent.

Confinement along $z$ and in-plane tension both distinguish $p_z$ from $p_x$ and $p_y$, with opposite signs. At $Q=0$ the two distinctions cancel, and the three orbitals have equal energy in the $n=1$ state. The coupling to the split-off band is proportional to the same $Q$ and vanishes with it. This is why $\Delta$ does not enter $e^*$.

### Are these the lowest levels?

At fixed strain, the Hamiltonian for $n\ge2$ exceeds that for $n=1$ by $(n^2-1)E_1(\gamma_1-2\gamma_2W)$. The eigenvalues of the bracket are $\gamma_1-2\gamma_2=2.7$ and $\gamma_1+4\gamma_2=15.3$, both positive. Every level with $n\ge2$ therefore lies above its $n=1$ counterpart, and the degenerate pair is the lowest. Its energy is $\gamma_1E_1=25.9$ meV. The next heavy-hole level lies at

$$4\gamma_1E_1+Q_s-8\gamma_2E_1=(4\gamma_1-6\gamma_2)E_1=56.4\ \text{meV}.$$

### Away from the crossing

The lower root of the secular equation is

$$x=\tfrac12\left[\Delta-Q-\sqrt{(\Delta+Q)^2+8Q^2}\right]\approx-Q-\frac{2Q^2}{\Delta}\qquad(|Q|\ll\Delta),$$

so that

$$E_H-E_L\approx2Q+\frac{2Q^2}{\Delta}.$$

At zero strain $Q=-2\gamma_2E_1=-15.8$ meV. Without the split-off band, the heavy and light holes lie at $(\gamma_1\mp2\gamma_2)E_1=10.2$ and $41.7$ meV, a splitting of $31.6$ meV. The full root reduces this to $30.1$ meV. At the crossing the quadratic term has zero slope, and the splitting changes at the rate $2|b|(1+2C_{12}/C_{11})$, or 76 meV per percent of strain.

The limit $\Delta\to0$ is different. The secular equation becomes $(x-Q)(x+2Q)=0$, and $x=Q$ is a root at every strain. For $Q<0$ it is the lower root, so the lowest levels then coincide over a whole range of strain. An isolated crossing needs spin-orbit coupling.

## Comparison

The exact result divided by the estimate $\gamma_2E_1/|b|$ is

$$\frac{2}{1+2C_{12}/C_{11}}=\frac{2}{1.9}=1.05 .$$

The closeness comes from two omitted factors that nearly cancel. The confinement splitting is $4\gamma_2E_1$, not $\gamma_2E_1$, and the strain splitting is $3.8|b|e$, not $|b|e$. For $C_{12}/C_{11}$ between 0 and 1 the ratio runs from 2 to 2/3, so the estimate holds within a factor of two over that range.

The scaling $e^*\propto L^{-2}$ is exact in this model. One more monolayer, 0.28 nm, lowers $e^*$ from 0.416 to 0.393 percent. If 10 nm were the thickness before straining, $L$ would be $10(1-0.9e)$ nm, and solving for $e$ again gives 0.419 percent.

### Finite barriers

Replacing the infinite walls by finite barriers changes the result strongly. Let the barrier be unstrained, with its valence edge at a hole energy $V$ above the mean edge of the well, and keep the same Luttinger parameters and spin-orbit splitting in both materials. A hole with inverse mass $g$ (in units of $1/m_0$) and energy well below $V$ decays into the barrier over the length

$$\frac1\kappa\approx\sqrt{\frac{\hbar^2}{2m_0}\frac{g}{V}} .$$

For the lowest even state, matching the function and its slope gives $k\tan(kL/2)=\kappa$. When $k\ll\kappa$, put $kL/2=\pi/2-\delta$. Then $\tan(kL/2)=\cot\delta\approx1/\delta$ and $\delta\approx k/\kappa$, so

$$k\approx\frac{\pi}{L+2/\kappa}.$$

The well acts as if it were wider by $2/\kappa$. For $V=0.15$ eV the decay length is 0.83 nm for the heavy hole ($g=2.7$) and 1.68 nm for the light hole ($g=11.1$). The zero-strain levels fall to about

$$\frac{10.15}{(1.166)^2}=7.5\ \text{meV},\qquad\frac{41.74}{(1.336)^2}=23.4\ \text{meV}.$$

Their separation is 15.9 meV, half of the infinite-wall value. Dividing by 76 meV per percent gives a crossing near 0.21 percent. This estimate ignores the level energy in $\kappa$, the change of well depth with strain, and the part of the wavefunction that lies in the unstrained barrier.

A numerical solution keeps all three. The Hamiltonian, with the split-off band, was expanded in 140 even sine functions of a 40 nm box centred on the well, and the strain was varied until the lowest heavy- and light-hole eigenvalues coincided:

| Barrier | Crossing strain |
|---|---|
| 0.15 eV | 0.206 percent |
| 0.30 eV | 0.246 percent |
| infinite | 0.416 percent |

Even the 0.30 eV barrier leaves the crossing far below the infinite-wall value. The split-off band now has a small effect. The wavefunction oscillates in the well and decays in the barrier, so $k_z^2$ acting on it gives a positive factor in the well and a negative one in the barrier. The strain term does not follow this change of sign, and the two contributions to the coupling no longer cancel at each point. The coupling pushes the light hole towards the gap, and less tension is needed. Without it, the crossing for 0.15 eV would be at 0.2105 percent.

### In-plane motion

The degeneracy belongs to zero in-plane wavevector. For a wavevector $k_x$ along [100], the Hamiltonian of the $J=3/2$ states without strain is

$$\frac{\hbar^2}{2m_0}\left[(\gamma_1+\tfrac52\gamma_2)(k_x^2+k_z^2)-2\gamma_2(k_x^2J_x^2+k_z^2J_z^2)-2\gamma_3k_xk_z(J_xJ_z+J_zJ_x)\right],$$

where $k_z=-i\,d/dz$ and $\gamma_3=2.9$ is a third Luttinger parameter. With the strain term at $e^*$ added and the split-off band left out, diagonalization in 40 sine functions of the infinite well gives these shifts from 25.9 meV:

| $k_x$ | Lower level | Upper level |
|---|---|---|
| 0.1 nm$^{-1}$ | $-1.7$ meV | $+2.9$ meV |
| 0.3 nm$^{-1}$ | $-5.0$ meV | $+21.0$ meV |

The split-off band changes these values noticeably: with it, the shifts at 0.3 nm$^{-1}$ are $-7.1$ and $+19.6$ meV. The signs stay the same. The lower level moves towards the gap, so in this model the lowest hole energy at $e^*$ is not at zero wavevector. With 0.15 eV barriers and the split-off band included, at the crossing strain of that well, the lower level still moves towards the gap, but less far: by $-0.8$ meV at 0.1 nm$^{-1}$, about $-1.5$ meV near 0.2 nm$^{-1}$, where it is lowest, and $-0.6$ meV at 0.3 nm$^{-1}$. Without the split-off band the shift at 0.3 nm$^{-1}$ is close to zero. The shift depends on direction: along [110] the lower level moves by about $-3$ meV at 0.3 nm$^{-1}$. The cause can be identified in the infinite well without the split-off band, for $k_x$ along [100]. Within the $n=1$ states the average of $k_z$ is zero, and the $k_x^2$ terms alone would shift the levels by $(\hbar^2k_x^2/2m_0)(\gamma_1\mp2\gamma_2)$, which is positive for both. The negative shift must come from the term in $k_xk_z$, which couples $n=1$ to even $n$.

### A real case

The parameters are rough values for a GaAs-rich GaAsP well between AlGaAs barriers on a GaAs substrate, with GaAs values used for the alloy. Taking the lattice mismatch between GaP and GaAs as roughly 3.6 percent, a tension of 0.416 percent corresponds to a phosphorus fraction of about $0.416/3.6\approx0.12$. Interpolating $\gamma_2$ and $b$ linearly towards rough GaP values (0.5 and $-1.6$ eV) would lower the strain to about 0.39 percent and the fraction to about 0.11. Real barriers are finite. For a valence step of 0.15 eV the model crossing moves to 0.206 percent, half the infinite-wall strain and so about half that phosphorus fraction. The model uses GaAs Luttinger parameters in the barrier too; the smaller values of AlGaAs would lower the crossing by roughly another 0.01 percent strain. At 300 K the thermal energy is 25.9 meV. In the 0.15 eV well at its crossing, the lower level at $k_x=0.3$ nm$^{-1}$ is within 1 meV of its value at zero wavevector, although the two levels there are about 16 meV apart. Holes would therefore occupy states well away from the degeneracy.

The film must also stay coherent. In an isotropic estimate, a threading dislocation with Burgers length $B$ begins to lay down misfit dislocation when the misfit force on it equals the line tension:

$$\frac{2\mu(1+\nu)}{1-\nu}\,e\,B\,h\cos\lambda=\frac{\mu B^2(1-\nu\cos^2\alpha)}{4\pi(1-\nu)}\left[\ln\frac hB+1\right].$$

Here $\mu$ is the shear modulus, $h$ the film thickness, $\alpha$ the angle between the Burgers vector and the dislocation line, and $\lambda$ the angle between the Burgers vector and the in-plane direction normal to that line. With $\cos\alpha=\cos\lambda=1/2$, $B=0.40$ nm, $\nu=C_{12}/(C_{11}+C_{12})=0.31$ and $e=e^*$, the larger root is $h\approx28$ nm. By this estimate a single 10 nm film at 0.42 percent tension remains coherent. The formula describes a single uncapped film. A stack of wells needs its own force balance, which includes the height of the whole stack and any strain in the barriers.

Numbers in the example were calculated in double precision.
